**Accumulated period errors in a multilayer mirror**

The program tests the result that independent Gaussian period errors of standard deviation \(s\) multiply the ensemble-mean single-scattering amplitude of the bilayer under \(j\) periods by \(\exp(-2jk^2s^2)\), where \(k\) is the mean wavenumber in the stack. It asserts the Gaussian average by direct three-dimensional quadrature, and the depth law for all 40 bilayers on 20,000 random stacks. On random stacks it also asserts the formulas for the mean amplitude, the mean reflectivity, independent interface displacements and correlated period errors. A full-wave recursion with multiple reflections is asserted to approach the single-scattering sum as the index contrast falls, and to reproduce the derived factor for the last bilayer at low contrast. For a cobalt/carbon mirror at 275 eV with rough optical constants and \(s=0.05\) nm, the factor for the last bilayer is 0.687, against 0.684 from the random stacks, whose complex average has a standard error of 0.005. The single-scattering reflectivity is 9.20% for the perfect stack and 8.14% on average with errors, while the squared mean amplitude is 6.62%. The output also gives the sizes of neglected effects, among which an assumed interface roughness of 0.3 nm reduces the amplitude by a factor of 0.707.

## Numerical check

```python
"""
Result under test: in a multilayer mirror with independent Gaussian period
errors of RMS s, the ensemble-mean single-scattering amplitude of the bilayer
under j complete periods carries the factor exp(-2 j k^2 s^2).
k: mean wavenumber in the stack (complex if it absorbs); d: nominal period;
f: amplitude of one bilayer; N: number of bilayers; z: depth, downward.
Time factor exp(-i omega t), normal incidence. Lengths in nm, energy in eV.
Each bilayer is a cobalt layer of fixed thickness above a carbon spacer whose
thickness carries the error. Carbon lies above and below the reference stack.
Optical constants are rough typical values, not reference data.
"""
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(12345)
energy = 275.0
N = 40
s = 0.05
cobalt_fraction = 0.4
n_cobalt = 1 - 0.010 + 0.005j
n_carbon = 1 - 0.001 + 0.0002j
samples = 20000

k_vac = energy * const.e / (const.hbar * const.c) * 1e-9
n_mean = cobalt_fraction * n_cobalt + (1 - cobalt_fraction) * n_carbon
k = k_vac * n_mean
d = np.pi / k.real
d_cobalt = cobalt_fraction * d
d_carbon = d - d_cobalt
last = N - 1
index = np.arange(N)


def scaled_indices(contrast):
    """Shrink the index contrast about the unchanged mean index."""
    return (n_mean + contrast * (n_cobalt - n_mean),
            n_mean + contrast * (n_carbon - n_mean))


def fresnel(n_up, n_down):
    return (n_up - n_down) / (n_up + n_down)


def bilayer_amplitude(contrast=1.0):
    n_co, n_c = scaled_indices(contrast)
    return fresnel(n_c, n_co) * (1 - np.exp(2j * k * d_cobalt))


def full_wave(errors, contrast=1.0, n_top=None):
    """Reflection amplitude with all multiple reflections, for each stack."""
    n_co, n_c = scaled_indices(contrast)
    rho = fresnel(n_c, n_co)
    r = np.zeros(errors.shape[0], dtype=complex)
    for j in range(errors.shape[1] - 1, -1, -1):
        g = r * np.exp(2j * k_vac * n_c * (d_carbon + errors[:, j]))
        h = (-rho + g) / (1 - rho * g)
        h = h * np.exp(2j * k_vac * n_co * d_cobalt)
        top = rho
        if j == 0 and n_top is not None:
            top = fresnel(n_top, n_co)
        r = (top + h) / (1 + top * h)
    return r


def path_errors(errors):
    """Sum of the period errors lying above each bilayer."""
    total = np.zeros_like(errors)
    total[:, 1:] = np.cumsum(errors[:, :-1], axis=1)
    return total


def standard_error(values, axis=0):
    return np.std(values, axis=axis) / np.sqrt(values.shape[0])


def rms(values):
    return np.sqrt(np.mean(np.abs(values) ** 2))


# Gaussian average of three independent errors by direct 3D quadrature,
# with errors large enough for the factor to differ strongly from one.
s_large = 0.3
nodes, weights = np.polynomial.hermite_e.hermegauss(24)
weights = weights / weights.sum()
e1, e2, e3 = np.meshgrid(nodes, nodes, nodes, indexing="ij")
w3 = np.einsum("i,j,k->ijk", weights, weights, weights)
quadrature = np.sum(w3 * np.exp(2j * k * s_large * (e1 + e2 + e3)))
quadrature_formula = np.exp(-2 * 3 * k**2 * s_large**2)
assert abs(quadrature - quadrature_formula) < 1e-10

# Depth law on random stacks, for every bilayer.
errors = rng.normal(0.0, s, (samples, N))
walk = path_errors(errors)
phase_factors = np.exp(2j * k * walk)
factor = np.exp(-2 * index * k**2 * s**2)
sampled_factor = phase_factors.mean(axis=0)
factor_se = standard_error(phase_factors)
assert np.all(np.abs(sampled_factor - factor) < 5 * factor_se + 1e-12)

# Mean amplitude and mean reflectivity of the whole stack.
f = bilayer_amplitude()
Q = np.exp(2j * k * d - 2 * k**2 * s**2)
P = np.exp(-4 * k.imag * d + 8 * k.imag**2 * s**2)
mean_amplitude = f * np.sum(Q**index)
mean_R = abs(f) ** 2 * sum(
    P**l * (1 + 2 * np.sum(Q ** np.arange(1, N - l)).real) for l in range(N))
perfect_amplitude = f * np.sum(np.exp(2j * k * d * index))
stack_sums = f * (phase_factors * np.exp(2j * k * d * index)).sum(axis=1)
sampled_R = np.abs(stack_sums) ** 2
assert abs(stack_sums.mean() - mean_amplitude) < 5 * standard_error(stack_sums)
assert abs(sampled_R.mean() - mean_R) < 5 * standard_error(sampled_R)

# The full-wave answer approaches the single-scattering sum at low contrast.
deviation = {}
for contrast in (1.0, 0.1, 0.01):
    single = stack_sums * bilayer_amplitude(contrast) / f
    deviation[contrast] = rms(full_wave(errors, contrast) - single) / rms(single)
assert deviation[0.1] < 0.2 * deviation[1.0]
assert deviation[0.01] < 0.2 * deviation[0.1]

# Amplitude added by the last bilayer, taken from full-wave solutions.
weak = 0.01
added = full_wave(errors, weak) - full_wave(errors[:, :last], weak)
added = added / (bilayer_amplitude(weak) * np.exp(2j * k * d * last))
added_se = standard_error(added)
# The extra 1e-3 covers the remaining first-order effect of the contrast.
assert abs(added.mean() - factor[last]) < 5 * added_se + 1e-3

# Independent interface displacements about a fixed lattice: no accumulation.
sigma = 0.3
rho = fresnel(n_carbon, n_cobalt)
upper = index * d + rng.normal(0.0, sigma, (samples, N))
lower = index * d + d_cobalt + rng.normal(0.0, sigma, (samples, N))
rough_terms = rho * (np.exp(2j * k * upper) - np.exp(2j * k * lower))
rough_sum = rough_terms.sum(axis=1)
rough_factor = np.exp(-2 * k**2 * sigma**2)
assert abs(rough_sum.mean() - rough_factor * perfect_amplitude) \
    < 5 * standard_error(rough_sum)
rough_last = rough_terms[:, last]
perfect_last = f * np.exp(2j * k * d * last)
assert abs(rough_last.mean() - rough_factor * perfect_last) \
    < 5 * standard_error(rough_last)

# Period errors correlated between neighbours only.
corr = 0.2
b = (1 - np.sqrt(1 - 4 * corr**2)) / (2 * corr)
white = rng.normal(0.0, s, (samples, N + 1))
linked = (white[:, :-1] + b * white[:, 1:]) / np.sqrt(1 + b**2)
linked_phase = np.exp(2j * k * path_errors(linked)[:, last])
linked_factor = np.exp(-2 * k**2 * s**2 * (last + 2 * corr * (last - 1)))
assert abs(linked_phase.mean() - linked_factor) < 5 * standard_error(linked_phase)

# Sizes of other neglected effects.
real_factor = np.exp(-2 * last * k.real**2 * s**2)
t, wt = np.polynomial.legendre.leggauss(40)
uniform_one = 0.5 * np.sum(wt * np.cos(2 * k.real * np.sqrt(3) * s * t))
uniform_factor = uniform_one**last
carbon_factor = np.exp(-2 * last * (k_vac * n_carbon.real) ** 2 * s**2)
offset = 0.01
offset_R = abs(f * np.sum(np.exp(2j * k * (d + offset) * index))) ** 2
expansion, warming = 1e-5, 10.0
thermal_phase = 2 * k.real * last * d * expansion * warming
no_errors = np.zeros((1, N))
wave_perfect = abs(full_wave(no_errors)[0]) ** 2
wave_vacuum = abs(full_wave(no_errors, n_top=1.0)[0]) ** 2
wave_random = full_wave(errors)
wave_R = np.abs(wave_random) ** 2
wave_added = full_wave(no_errors)[0] - full_wave(no_errors[:, :last])[0]

# Design quantities from the depth law.
depth_count = 1 / (2 * k.real**2 * s**2)
target = 0.9
s_allowed = np.sqrt(-np.log(target) / (2 * last * k.real**2))


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Photon energy", energy, "eV")
show("Vacuum wavelength", 2 * np.pi / k_vac, "nm")
show("Cobalt index decrement (rough)", 1 - n_cobalt.real)
show("Cobalt absorption index (rough)", n_cobalt.imag)
show("Carbon index decrement (rough)", 1 - n_carbon.real)
show("Carbon absorption index (rough)", n_carbon.imag)
show("Cobalt fraction of period", cobalt_fraction)
show("Number of bilayers N", N)
show("RMS period error s", s, "nm")
show("Real part of k", k.real, "1/nm")
show("Imaginary part of k", k.imag, "1/nm")
show("Period d", d, "nm")
show("Cobalt thickness", d_cobalt, "nm")
show("Carbon thickness", d_carbon, "nm")
show("Bilayer amplitude |f|", abs(f))
show("Exponent per period 2 k'^2 s^2", 2 * k.real**2 * s**2)
show("Quadrature test, s", s_large, "nm")
show("Quadrature test, |mean| for j=3", abs(quadrature))
show("Quadrature test, |formula| for j=3", abs(quadrature_formula))
for j in (1, 10, 20, last):
    print(f"j={j}: |factor| formula {abs(factor[j]):.4f}, "
          f"random stacks {abs(sampled_factor[j]):.4f}")
show("Number of random stacks", samples)
show("Standard error of sampled factor, j=39", factor_se[last], "", 2)
show("Real-k factor, j=39", real_factor)
show("Phase of factor with mean wavenumber, j=39", np.angle(factor[last]), "rad", 3)
show("Full-wave |factor|, j=39, contrast 0.01", abs(added.mean()), "", 4)
show("RMS position error of bilayer 39", s * np.sqrt(last), "nm", 4)
show("1/e depth in periods", depth_count, "periods", 4)
show("1/e depth as length", depth_count * d, "nm", 4)
show("Single-scattering R, perfect", 100 * abs(perfect_amplitude)**2, "%", 4)
show("Squared mean amplitude", 100 * abs(mean_amplitude)**2, "%", 4)
show("Mean R, formula", 100 * mean_R, "%", 4)
show("Mean R, random stacks", 100 * sampled_R.mean(), "%", 4)
show("Spread of R between mirrors (RMS)", 100 * sampled_R.std(), "%", 3)
show("s for real-k factor 0.9 at j=39", s_allowed, "nm", 3)
show("The same s in angstrom", 10 * s_allowed, "angstrom", 3)
for contrast, value in deviation.items():
    show(f"Full-wave relative deviation, contrast {contrast}", value, "", 3)
show("Full-wave R, perfect", 100 * wave_perfect, "%", 4)
show("Full-wave R, perfect, vacuum above", 100 * wave_vacuum, "%", 4)
show("Full-wave mean R, random stacks", 100 * wave_R.mean(), "%", 4)
show("Full-wave/single amplitude added by bilayer 39",
     abs(wave_added / perfect_last), "", 4)
show("Assumed interface roughness", sigma, "nm")
show("Roughness amplitude factor, every depth", abs(rough_factor), "", 4)
show("Assumed neighbour correlation", corr)
show("Correlated-error |factor|, j=39", abs(linked_factor), "", 4)
show("Assumed systematic period offset", offset, "nm")
show("Single-scattering R with offset, s=0", 100 * offset_R, "%", 4)
show("Uniform-error factor, real k, j=39", uniform_factor)
show("Factor with carbon wavenumber, real k, j=39", carbon_factor)
show("Assumed expansion coefficient", expansion, "1/K")
show("Assumed warming", warming, "K")
show("Thermal phase shift, j=39", thermal_phase, "rad", 3)
print("all tests passed")
```

Output:

```
Photon energy: 275 eV
Vacuum wavelength: 4.5085 nm
Cobalt index decrement (rough): 0.01
Cobalt absorption index (rough): 0.005
Carbon index decrement (rough): 0.001
Carbon absorption index (rough): 0.0002
Cobalt fraction of period: 0.4
Number of bilayers N: 40
RMS period error s: 0.05 nm
Real part of k: 1.3872 1/nm
Imaginary part of k: 0.0029545 1/nm
Period d: 2.2647 nm
Cobalt thickness: 0.90587 nm
Carbon thickness: 1.3588 nm
Bilayer amplitude |f|: 0.0097284
Exponent per period 2 k'^2 s^2: 0.0096218
Quadrature test, s: 0.3 nm
Quadrature test, |mean| for j=3: 0.35375
Quadrature test, |formula| for j=3: 0.35375
j=1: |factor| formula 0.9904, random stacks 0.9904
j=10: |factor| formula 0.9083, random stacks 0.9079
j=20: |factor| formula 0.8249, random stacks 0.8245
j=39: |factor| formula 0.6871, random stacks 0.6843
Number of random stacks: 20000
Standard error of sampled factor, j=39: 0.0052
Real-k factor, j=39: 0.68712
Phase of factor with mean wavenumber, j=39: -0.0016 rad
Full-wave |factor|, j=39, contrast 0.01: 0.6842
RMS position error of bilayer 39: 0.3122 nm
1/e depth in periods: 103.9 periods
1/e depth as length: 235.4 nm
Single-scattering R, perfect: 9.202 %
Squared mean amplitude: 6.622 %
Mean R, formula: 8.137 %
Mean R, random stacks: 8.137 %
Spread of R between mirrors (RMS): 0.853 %
s for real-k factor 0.9 at j=39: 0.0265 nm
The same s in angstrom: 0.265 angstrom
Full-wave relative deviation, contrast 1.0: 0.0351
Full-wave relative deviation, contrast 0.1: 0.000857
Full-wave relative deviation, contrast 0.01: 8.41e-05
Full-wave R, perfect: 8.712 %
Full-wave R, perfect, vacuum above: 8.736 %
Full-wave mean R, random stacks: 7.749 %
Full-wave/single amplitude added by bilayer 39: 0.9276
Assumed interface roughness: 0.3 nm
Roughness amplitude factor, every depth: 0.7072
Assumed neighbour correlation: 0.2
Correlated-error |factor|, j=39: 0.5936
Assumed systematic period offset: 0.01 nm
Single-scattering R with offset, s=0: 8.291 %
Uniform-error factor, real k, j=39: 0.68662
Factor with carbon wavenumber, real k, j=39: 0.68525
Assumed expansion coefficient: 1e-05 1/K
Assumed warming: 10 K
Thermal phase shift, j=39: 0.0245 rad
all tests passed
```
